# Best-Focus Shifts from Primary Astigmatism in Horizontal, Vertical and 45 Degree Gratings: verification in Python

```python
# Result under test: with a quadratic focus term, astigmatism
# W = A (qx^2 - qy^2) moves the best focus of vertical and horizontal gratings
# by +D and -D, with D = 2 A / NA^2. A 45 degree grating whose best focus is
# z = 0 without aberration keeps it there if A is small and the source is mirror
# symmetric about the direction of periodicity of that grating.
# q: pupil position (rim = 1); z: image plane, positive away from the lens;
# angle: direction of periodicity (0 = vertical lines, 90 = horizontal lines);
# rho1 = wavelength / (pitch NA); sigma: source radius in pupil units.
# Modulation = first-harmonic amplitude / mean intensity (it may exceed 1).
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.special import j1, jn_zeros

WAVELENGTH, NA, SIGMA, PITCH, AST = 365.0, 0.60, 0.35, 1000.0, 15.0
FILM, N_FILM = 800.0, 1.7
K = 2 * np.pi / WAVELENGTH
RHO1 = WAVELENGTH / (PITCH * NA)
SHIFT = 2 * AST / NA**2
ORDERS = np.arange(-5, 6)
U = (np.arange(64) + 0.5) / 64 - 0.5      # position / pitch, symmetric about 0


def mask_orders(duty):
    x = (np.arange(4000) + 0.5) / 4000 - 0.5
    t = (np.abs(x) < duty / 2).astype(float)
    return np.array([np.mean(t * np.cos(2 * np.pi * m * x)) for m in ORDERS])


def disk_source(radius):
    g, w = np.polynomial.legendre.leggauss(8)
    r = radius * np.sqrt((g + 1) / 2)
    th = (np.arange(32) + 0.5) * 2 * np.pi / 32
    sx = np.outer(r, np.cos(th)).ravel()
    sy = np.outer(r, np.sin(th)).ravel()
    return sx, sy, np.repeat(w / 2, 32) / 32


def image(angle, z, ast, source, pitch=PITCH, duty=0.5, exact=True,
          axis=0.0, depth=0.0, vector=False):
    """Abbe image over one period, summed over source points."""
    sx, sy, weight = source
    a, ax = np.radians(angle), np.radians(axis)
    step = WAVELENGTH / (pitch * NA)
    qx = sx[:, None] + ORDERS * step * np.cos(a)
    qy = sy[:, None] + ORDERS * step * np.sin(a)
    q2 = qx**2 + qy**2
    wave = ast * ((qx**2 - qy**2) * np.cos(2 * ax) + 2 * qx * qy * np.sin(2 * ax))
    sin2 = np.minimum(NA**2 * q2, 1.0)
    gamma = np.sqrt(1 - sin2)
    focus = z * (1 - gamma) if exact else z * NA**2 * q2 / 2
    focus = focus + depth * (N_FILM - np.sqrt(N_FILM**2 - sin2))
    amp = mask_orders(duty) * (q2 <= 1) * np.exp(1j * K * (wave - focus))
    basis = np.exp(2j * np.pi * np.outer(ORDERS, U))
    if not vector:
        return weight @ np.abs(amp @ basis)**2
    th = np.arctan2(qy, qx)
    c, s, r = np.cos(th), np.sin(th), np.sqrt(sin2)
    parts = [s*s + gamma*c*c, -c*s*(1 - gamma), -r*c,
             -c*s*(1 - gamma), c*c + gamma*s*s, -r*s]
    return sum(weight @ np.abs((amp * p) @ basis)**2 for p in parts) / 2


def modulation(profile):
    return 2 * abs(np.mean(profile * np.exp(-2j * np.pi * U))) / np.mean(profile)


def best_focus(make_image):
    res = minimize_scalar(lambda z: -modulation(make_image(z)),
                          bounds=(-500, 500), method="bounded",
                          options={"xatol": 1e-6})
    return res.x


def find(angle, source, ast=AST, **kw):
    return best_focus(lambda z: image(angle, z, ast, source, **kw))


disk = disk_source(SIGMA)
point = (np.zeros(1), np.zeros(1), np.ones(1))
dipole = (np.array([SIGMA, -SIGMA]), np.zeros(2), np.full(2, 0.5))

# Whole-image shift for a lopsided source, clipped orders and unequal duty
rng = np.random.default_rng(3)
lop = (rng.uniform(-0.2, 0.6, 40), rng.uniform(-0.5, 0.3, 40), np.full(40, 1 / 40))
opts = dict(pitch=700.0, duty=0.3, exact=False)
for z in (-200.0, 0.0, 150.0):
    clean_v = image(0, z, 0.0, lop, **opts)
    clean_h = image(90, z, 0.0, lop, **opts)
    assert np.allclose(image(0, z + SHIFT, AST, lop, **opts), clean_v, atol=1e-10)
    assert np.allclose(image(90, z - SHIFT, AST, lop, **opts), clean_h, atol=1e-10)

# Mirror relations with the full focus term, for real mask orders
for z in (120.0, 300.0):
    for pitch, duty in ((1000.0, 0.5), (700.0, 0.3)):
        o = dict(pitch=pitch, duty=duty)
        assert np.allclose(image(45, z, AST, disk, **o),
                           image(45, -z, AST, disk, **o)[::-1], atol=1e-10)
        assert np.allclose(image(90, z, AST, disk, **o),
                           image(0, -z, AST, disk, **o)[::-1], atol=1e-10)
broken = np.max(np.abs(image(45, 300.0, AST, dipole)
                       - image(45, -300.0, AST, dipole)[::-1]))
assert broken > 1e-3


# Closed form for a uniform disk source with three transmitted orders
def closed_form(angle, z, ast, axis=0.0):
    a0, a1 = 0.5, 1 / np.pi
    t = 2 * np.radians(angle - axis)
    d = ast * np.cos(t) - z * NA**2 / 2
    x = 2 * K * RHO1 * SIGMA * np.hypot(d, ast * np.sin(t))
    jinc = 2 * j1(x) / x if x > 1e-9 else 1.0
    return 4*a0*a1 / (a0**2 + 2*a1**2) * abs(np.cos(K * d * RHO1**2) * jinc)


assert RHO1 + SIGMA < 1 and 3 * RHO1 - SIGMA > 1
for angle in (0, 20, 45, 90):
    for z in (-350.0, 0.0, 200.0):
        for axis in (0.0, 5.0):
            direct = modulation(image(angle, z, AST, disk, exact=False, axis=axis))
            assert abs(direct - closed_form(angle, z, AST, axis)) < 1e-5

# Orientation law, including astigmatism turned away from the axes
for angle in (0, 22.5, 45, 70, 90):
    for axis in (0.0, 5.0):
        law = SHIFT * np.cos(2 * np.radians(angle - axis))
        assert abs(find(angle, disk, exact=False, axis=axis) - law) < 2e-3

# Very large astigmatism: nominal focus is no longer best at 45 degrees
ast_limit = jn_zeros(1, 1)[0] / (2 * K * RHO1 * SIGMA)
z_side = 0.9 * 2 * ast_limit / NA**2
m_centre = modulation(image(45, 0.0, ast_limit, disk, exact=False))
m_side = modulation(image(45, z_side, ast_limit, disk, exact=False))
assert m_centre < 1e-5 and m_side > 0.05


# Residual 45 degree shift from unequal source moments (small phases)
def residual(source, ast):
    sx, sy, w = source
    su2 = w @ ((sx + sy)**2 / 2)
    return 2 * (2*ast/NA**2) * (w @ (sx**2 - sy**2)) / (RHO1**2 + 4*su2)


ellipse = (1.05 * disk[0], disk[1], disk[2])
dip_num = find(45, dipole, exact=False)
ell_num = find(45, ellipse, exact=False)
assert abs(dip_num / residual(dipole, AST) - 1) < 0.01
assert abs(find(45, dipole, ast=1.5, exact=False) / residual(dipole, 1.5) - 1) < 1e-3
assert abs(ell_num / residual(ellipse, AST) - 1) < 0.01


# Full focus term with coherent on-axis light
def coherent_focus(rho):
    return AST * (1 + np.sqrt(1 - (NA * rho)**2)) / NA**2


for pitch in (1000.0, 700.0):
    rho = WAVELENGTH / (pitch * NA)
    assert abs(find(0, point, pitch=pitch) - coherent_focus(rho)) < 2e-3
    assert abs(find(90, point, pitch=pitch) + coherent_focus(rho)) < 2e-3

full = [find(a, disk) for a in (0, 90, 45)]
vect = [find(a, disk, vector=True) for a in (0, 90, 45)]
for v, h, d in (full, vect):
    assert abs(v + h) < 2e-3 and abs(d) < 2e-3

# Image averaged through the thickness of a non-absorbing film whose index
# matches that of the substrate
nodes, wts = np.polynomial.legendre.leggauss(6)


def film_image(angle, z):
    return sum(w / 2 * image(angle, z, AST, disk, depth=FILM * (g + 1) / 2)
               for g, w in zip(nodes, wts))


film = [best_focus(lambda z, a=a: film_image(a, z)) for a in (0, 90, 45)]
assert abs((film[0] - film[1]) / (full[0] - full[1]) - 1) < 0.05

print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA:.2f}, source radius {SIGMA:.2f}")
print(f"pitch {PITCH:.0f} nm, equal lines and spaces")
print(f"astigmatism coefficient A = {AST:.1f} nm = {AST/WAVELENGTH:.4f} waves")
print(f"first-order pupil position rho1 = {RHO1:.4f}")
print(f"shift formula 2A/NA^2 = {SHIFT:.2f} nm")
print(f"V-H focus difference, formula = {2*SHIFT:.2f} nm")
print("Best focus from source sums, quadratic focus term:")
for name, a in (("vertical", 0), ("horizontal", 90), ("45 degree", 45)):
    print(f"  {name}: {find(a, disk, exact=False) + 0.0:.2f} nm")
print("Modulation (V, H, 45 degree), quadratic focus term:")
for z in (-400.0, -200.0, 0.0, 200.0, 400.0):
    row = [modulation(image(a, z, AST, disk, exact=False)) for a in (0, 90, 45)]
    print(f"  z = {z:.0f} nm: " + ", ".join(f"{m:.4f}" for m in row))
peak = modulation(image(45, 0.0, 0.0, disk, exact=False))
m45 = modulation(image(45, 0.0, AST, disk, exact=False))
print(f"unaberrated modulation at focus = {peak:.4f}")
print(f"45 degree modulation loss at z=0 = {100*(1-m45/peak):.3f} %")
print(f"smallest A at which 45 degree modulation vanishes at z=0 = {ast_limit:.0f} nm")
print("45 degree focus with other sources or axes:")
print(f"  x dipole at {SIGMA:.2f}: sum {dip_num:.2f} nm, "
      f"formula {residual(dipole, AST):.2f} nm")
print(f"  source 5 % wider in x: sum {ell_num:.2f} nm, "
      f"formula {residual(ellipse, AST):.2f} nm")
print(f"  astigmatism turned by 5 degrees: "
      f"{find(45, disk, exact=False, axis=5.0):.2f} nm")
print("Full focus term (V, H, 45 degree best focus):")
print("  scalar: " + ", ".join(f"{round(x, 2) + 0.0:.2f}" for x in full) + " nm")
print("  vector, unpolarized: "
      + ", ".join(f"{round(x, 2) + 0.0:.2f}" for x in vect) + " nm")
print(f"  coherent V formula, this pitch: {coherent_focus(RHO1):.2f} nm")
print(f"  coherent V formula, order at rim: {coherent_focus(1.0):.2f} nm")
ms = modulation(image(0, full[0], AST, disk))
mv = modulation(image(0, vect[0], AST, disk, vector=True))
mf = modulation(film_image(0, film[0]))
print(f"vector loss of peak V modulation in air = {100*(1-mv/ms):.2f} %")
print(f"Resist film {FILM:.0f} nm thick, index {N_FILM:.1f}:")
print("  best focus V, H, 45 degree: "
      + ", ".join(f"{x:.2f}" for x in film) + " nm")
print(f"  V-H difference = {film[0]-film[1]:.2f} nm")
print(f"  film loss of peak V modulation = {100*(1-mf/ms):.2f} %")
print("tests ok")
```

It prints:

```
wavelength 365 nm, NA 0.60, source radius 0.35
pitch 1000 nm, equal lines and spaces
astigmatism coefficient A = 15.0 nm = 0.0411 waves
first-order pupil position rho1 = 0.6083
shift formula 2A/NA^2 = 83.33 nm
V-H focus difference, formula = 166.67 nm
Best focus from source sums, quadratic focus term:
  vertical: 83.33 nm
  horizontal: -83.33 nm
  45 degree: 0.00 nm
Modulation (V, H, 45 degree), quadratic focus term:
  z = -400 nm: 1.1361, 1.2863, 1.2158
  z = -200 nm: 1.3097, 1.3898, 1.3557
  z = 0 nm: 1.3979, 1.3979, 1.4043
  z = 200 nm: 1.3898, 1.3097, 1.3557
  z = 400 nm: 1.2863, 1.1361, 1.2158
unaberrated modulation at focus = 1.4065
45 degree modulation loss at z=0 = 0.151 %
smallest A at which 45 degree modulation vanishes at z=0 = 523 nm
45 degree focus with other sources or axes:
  x dipole at 0.35: sum 33.20 nm, formula 33.19 nm
  source 5 % wider in x: sum 1.05 nm, formula 1.05 nm
  astigmatism turned by 5 degrees: 14.47 nm
Full focus term (V, H, 45 degree best focus):
  scalar: 77.79, -77.79, 0.00 nm
  vector, unpolarized: 77.79, -77.79, 0.00 nm
  coherent V formula, this pitch: 80.46 nm
  coherent V formula, order at rim: 75.00 nm
vector loss of peak V modulation in air = 3.52 %
Resist film 800 nm thick, index 1.7:
  best focus V, H, 45 degree: -146.81, -302.43, -224.62 nm
  V-H difference = 155.62 nm
  film loss of peak V modulation = 1.67 %
tests ok
```
